# Binding by a Single-Site Impurity in One, Two and Three Dimensions: verification in Python

```python
"""
Koster-Slater impurity: one site lowered by U on a d-dimensional cubic lattice
with nearest-neighbour hopping -t.  Result under test: in d = 3 a bound state
exists only for U > U_c = 2 t / W = 3.957 t, with W the Watson integral
W = average over k of 1/(3 - cos kx - cos ky - cos kz);
in d = 1 and d = 2 every U > 0 binds.

Symbols (all energies in units of t, measured from the band bottom -2 d t):
  depth        distance of the bound level below the band bottom
  F_d(depth)   average over k of 1/(e_k + depth), e_k = 2 sum_i (1 - cos k_i)
               a bound level obeys 1/U = F_d(depth)
  R            distance from the impurity to the hard walls of a finite box
  L            edge of a periodic supercell, in lattice constants
"""
import numpy as np
import scipy.sparse as sp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import gamma, i0e

# ---------- Watson integral from its Bessel form: quadrature plus tail ----------
S_CUT = 50.0
watson_body = quad(lambda s: i0e(s) ** 3, 0, S_CUT, epsabs=1e-13, limit=400)[0]
watson_tail = (2 * np.pi) ** -1.5 * (
    2 * S_CUT ** -0.5 + S_CUT ** -1.5 / 4 + 33 / 320 * S_CUT ** -2.5)
watson = watson_body + watson_tail
U_c = 2 / watson


# ---------- lattice Green function below the band, infinite lattice ----------
def F(dim, depth):
    if dim == 1:
        return 1 / np.sqrt(depth * (depth + 4))
    if dim == 2:   # one k integral done in closed form, the other numerically
        def integrand(k):
            a = depth + 4 * np.sin(k / 2) ** 2
            return 1 / np.sqrt(a * (a + 4)) / np.pi
        width = min(np.sqrt(depth), 1.0)
        cuts = [0, width, min(30 * width, 2.0), np.pi]
        return sum(quad(integrand, lo, hi, epsabs=1e-13, epsrel=1e-11,
                        limit=400)[0] for lo, hi in zip(cuts, cuts[1:]))

    def integrand(x):   # Laplace form with s = x^2
        return 2 * x * np.exp(-depth * x * x) * i0e(2 * x * x) ** 3
    return (quad(integrand, 0, 5, epsabs=1e-13, limit=400)[0]
            + quad(integrand, 5, np.inf, epsabs=1e-12, limit=400)[0])


def bound_depth(dim, U):
    """Depth of the bound level, or None when there is no root."""
    if dim == 3 and U <= U_c:
        return None
    root = brentq(lambda y: U * F(dim, np.exp(y)) - 1,
                  np.log(1e-14), np.log(2 * U), xtol=1e-12)
    return np.exp(root)


def site_weight(dim, U):
    """Weight on the impurity site, as the derivative of depth by U."""
    h = 1e-4 * U
    return (bound_depth(dim, U + h) - bound_depth(dim, U - h)) / (2 * h)


# ---------- finite lattices: diagonalization and explicit mode sums ----------
def lattice_matrix(dim, size, U, periodic):
    chain = sp.diags([np.ones(size - 1), np.ones(size - 1)], [-1, 1]).tolil()
    if periodic:
        chain[0, size - 1] = chain[size - 1, 0] = 1
    one_dim = 2 * sp.identity(size) - chain.tocsr()
    total = one_dim
    for _ in range(dim - 1):
        total = sp.kron(total, sp.identity(size)) + sp.kron(
            sp.identity(total.shape[0]), one_dim)
    n_sites = size ** dim
    centre = n_sites // 2
    impurity = sp.csr_matrix(([U], ([centre], [centre])), (n_sites, n_sites))
    return (total - impurity).tocsr(), centre


def lowest_level(dim, size, U, periodic=False):
    """Depth of the lowest level (negative if above) and its site weight."""
    matrix, centre = lattice_matrix(dim, size, U, periodic)
    start = np.ones(matrix.shape[0])
    start[centre] += 10
    value, vector = eigsh(matrix, k=1, which="SA", v0=start, maxiter=20000)
    return -value[0], vector[centre, 0] ** 2


def box_sum(dim, R, depth=0.0):
    """Impurity-site Green function of the hard-wall box from its modes."""
    e = 2 * (1 - np.cos((np.arange(R) + 0.5) * np.pi / R))
    total = e
    for _ in range(dim - 1):
        total = np.add.outer(total, e)
    return np.mean(1 / (total + depth))


# Watson number against the gamma-function form and against the box limit
closed_form = (np.sqrt(6) / (96 * np.pi ** 3) * gamma(1 / 24) * gamma(5 / 24)
               * gamma(7 / 24) * gamma(11 / 24))
assert abs(watson - closed_form) < 1e-7
box_limit = 2 * box_sum(3, 80) - box_sum(3, 40)    # removes the 1/R error
assert abs(1 / box_limit - U_c) < 1e-3

# the mode sum is the true Green function of the box, in each dimension
for dim, R in ((1, 9), (2, 6), (3, 4)):
    matrix, centre = lattice_matrix(dim, 2 * R - 1, 0.0, False)
    unit = np.zeros(matrix.shape[0])
    unit[centre] = 1
    direct = np.linalg.solve(matrix.toarray(), unit)[centre]
    assert abs(direct - box_sum(dim, R)) < 1e-10

# the box threshold really separates levels below and above the band bottom
box_threshold_6 = 1 / box_sum(3, 6)
assert lowest_level(3, 11, 1.01 * box_threshold_6)[0] > 0
assert lowest_level(3, 11, 0.99 * box_threshold_6)[0] < 0

# growth of the inverse box threshold in one and two dimensions
assert abs(box_sum(1, 80) - 80 / 2) < 1e-8
growth_2d = box_sum(2, 320) - box_sum(2, 160)
assert abs(growth_2d - np.log(2) / (2 * np.pi)) < 1e-4

# bound levels and site weights of the infinite lattice against diagonalization
diag_results = {}
for dim, size, U in ((1, 159, 1.0), (2, 79, 2.0), (3, 19, 6.0)):
    depth_diag, weight_diag = lowest_level(dim, size, U)
    diag_results[dim] = (U, depth_diag, weight_diag)
    assert abs(depth_diag - bound_depth(dim, U)) < 1e-6
    assert abs(weight_diag - site_weight(dim, U)) < 1e-5
assert abs(diag_results[1][1] - (np.sqrt(4 + 1.0 ** 2) - 2)) < 1e-6
# the bound-state condition with the k average done as a plain sum
assert abs(6 * box_sum(3, 40, bound_depth(3, 6.0)) - 1) < 1e-7

# limiting laws
weak_2d = {U: 32 * np.exp(-4 * np.pi / U) for U in (1.0, 2.0)}
assert abs(weak_2d[1.0] / bound_depth(2, 1.0) - 1) < 1e-3


def threshold_law(U):
    return 16 * np.pi ** 2 * (1 / U_c - 1 / U) ** 2


assert abs(threshold_law(1.01 * U_c) / bound_depth(3, 1.01 * U_c) - 1) < 0.02
assert abs(threshold_law(1.001 * U_c) / bound_depth(3, 1.001 * U_c) - 1) < 0.005
assert site_weight(3, 1.001 * U_c) < 0.1 * site_weight(3, 6.0)

# periodic supercells, both strengths far from threshold: the depth falls
# nearly as 1/N at U = 2 t (unbound) and settles at U = 6 t (bound);
# close to U_c this contrast shows only in much larger cells
cells = (8, 16)
unbound = {L: lowest_level(3, L, 2.0, True)[0] for L in cells}
bound = {L: lowest_level(3, L, 6.0, True)[0] for L in cells}
inverse = {L: 1 / (L ** 3 * unbound[L]) for L in cells}
inverse_limit = 2 * inverse[16] - inverse[8]       # removes the 1/L error
assert abs(inverse_limit / (1 / 2.0 - 1 / U_c) - 1) < 0.01
assert abs(bound[16] - bound_depth(3, 6.0)) < 1e-4

# ---------- printed numbers ----------
print("All energies in units of the hopping t; depth = below band bottom")
print(f"Watson integral, part s < {S_CUT:.0f}: {watson_body:.6f}")
print(f"Watson integral, tail s > {S_CUT:.0f}: {watson_tail:.6f}")
print(f"Watson integral W: {watson:.6f}")
print(f"gamma-function form of W: {closed_form:.6f}")
print(f"3D threshold U_c = 2/W: {U_c:.4f} t")
print("Hard-wall box thresholds U_c(R) in t:")
for R in (5, 10, 20, 40, 80):
    print(f"  R = {R:2d}: 1D {1/box_sum(1, R):.4f}  2D {1/box_sum(2, R):.4f}"
          f"  3D {1/box_sum(3, R):.4f}")
print(f"3D box threshold extrapolated from R = 40, 80: {1/box_limit:.4f} t")
print(f"2D growth of 1/U_c(R), R = 160 to 320: {growth_2d:.5f} /t")
print(f"ln 2/(2 pi): {np.log(2)/(2*np.pi):.5f} /t")
print("Bound-state depth in t, infinite lattice:")
for U in (1.0, 2.0, 4.0, 6.0):
    cells_text = []
    for dim in (1, 2, 3):
        depth = bound_depth(dim, U)
        cells_text.append(f"{dim}D " + ("none" if depth is None
                                        else f"{depth:.4e}"))
    print(f"  U = {U:.0f} t: " + "  ".join(cells_text))
for U in (1.0, 2.0):
    print(f"2D weak-binding law at U = {U:.0f} t: {weak_2d[U]:.4e} t")
print(f"3D threshold law at U = 4 t: {threshold_law(4.0):.4e} t")
print(f"3D threshold law at U = 6 t: {threshold_law(6.0):.4e} t")
for U in (4.0, 6.0):
    print(f"3D impurity-site weight at U = {U:.0f} t: {site_weight(3, U):.4f}")
print("Diagonalized hard-wall boxes:")
for dim, (U, depth, weight) in diag_results.items():
    print(f"  {dim}D, U = {U:.0f} t: depth {depth:.6f} t, site weight {weight:.4f}")
print("Periodic 3D supercells, lowest level below the clean band bottom:")
for L in cells:
    estimate = 1 / (L ** 3 * (1 / 2.0 - 1 / U_c))
    print(f"  L = {L:2d}: U = 2 t {unbound[L]:.3e} t (1/N law {estimate:.3e} t),"
          f" U = 6 t {bound[L]:.6f} t")
print(f"1/(N depth) at U = 2 t, extrapolated: {inverse_limit:.4f} /t")
print(f"1/U - 1/U_c at U = 2 t: {1/2.0 - 1/U_c:.4f} /t")
print("all tests passed")
```

Printed output:

```
All energies in units of the hopping t; depth = below band bottom
Watson integral, part s < 50: 0.487458
Watson integral, tail s > 50: 0.018004
Watson integral W: 0.505462
gamma-function form of W: 0.505462
3D threshold U_c = 2/W: 3.9568 t
Hard-wall box thresholds U_c(R) in t:
  R =  5: 1D 0.4000  2D 1.9052  3D 4.1893
  R = 10: 1D 0.2000  2D 1.5731  3D 4.0690
  R = 20: 1D 0.1000  2D 1.3402  3D 4.0120
  R = 40: 1D 0.0500  2D 1.1676  3D 3.9842
  R = 80: 1D 0.0250  2D 1.0343  3D 3.9704
3D box threshold extrapolated from R = 40, 80: 3.9568 t
2D growth of 1/U_c(R), R = 160 to 320: 0.11032 /t
ln 2/(2 pi): 0.11032 /t
Bound-state depth in t, infinite lattice:
  U = 1 t: 1D 2.3607e-01  2D 1.1158e-04  3D none
  U = 2 t: 1D 8.2843e-01  2D 5.7533e-02  3D none
  U = 4 t: 1D 2.4721e+00  2D 1.0459e+00  3D 1.1659e-03
  U = 6 t: 1D 4.3246e+00  2D 2.6830e+00  3D 1.1039e+00
2D weak-binding law at U = 1 t: 1.1159e-04 t
2D weak-binding law at U = 2 t: 5.9758e-02 t
3D threshold law at U = 4 t: 1.1778e-03 t
3D threshold law at U = 6 t: 1.1697e+00 t
3D impurity-site weight at U = 4 t: 0.0531
3D impurity-site weight at U = 6 t: 0.7730
Diagonalized hard-wall boxes:
  1D, U = 1 t: depth 0.236068 t, site weight 0.4472
  2D, U = 2 t: depth 0.057533 t, site weight 0.1754
  3D, U = 6 t: depth 1.103918 t, site weight 0.7730
Periodic 3D supercells, lowest level below the clean band bottom:
  L =  8: U = 2 t 7.075e-03 t (1/N law 7.899e-03 t), U = 6 t 1.104488 t
  L = 16: U = 2 t 9.335e-04 t (1/N law 9.873e-04 t), U = 6 t 1.103918 t
1/(N depth) at U = 2 t, extrapolated: 0.2470 /t
1/U - 1/U_c at U = 2 t: 0.2473 /t
all tests passed
```
